# Hydroxyl Densities on Ideal (100) and (111) Faces of Beta-Cristobalite

In atomic layer deposition on silica, precursor molecules can attach by reacting with surface hydroxyl groups. A slab calculation can represent the silica by a crystal face whose hydroxyls can be counted. This question builds two such faces from ideal cubic beta-cristobalite.

The cubic lattice constant is taken to be $a=7.16$ Å, or $0.716$ nm; lengths below are in nm. Silicon atoms occupy the face-centred cubic (fcc) points, called A sites, and the same points shifted by $(a/4)(1,1,1)$, called B sites. An oxygen atom lies midway between each pair of nearest silicon atoms. Faces are flat and unreconstructed. Every Si–O–Si bridge broken by the cut is healed by one water molecule:

$$\text{Si–O–Si}+\mathrm{H_2O}\rightarrow 2\,\text{SiOH},$$

with one hydroxyl left on each side of the cut. A hydroxyl density is the number of OH groups on one face divided by its flat area.

## Part (a): the bulk network

**Question.** Find the vectors from an A site to its nearest silicon neighbours, the Si–O length, and the number of oxygens per silicon.

**Model answer.** In units of $a/4$, an fcc translation has three even coordinates whose sum is a multiple of 4. Adding $(1,1,1)$ shows that a vector from an A site to a B site has three odd coordinates, whose sum leaves remainder 3 on division by 4. The shortest candidates have coordinates $\pm1$. Their possible sums are $3,1,-1,-3$, and only $3$ and $-1$ leave the required remainder. The neighbours are therefore at

$$\frac a4(1,1,1),\quad \frac a4(1,-1,-1),\quad \frac a4(-1,1,-1),\quad \frac a4(-1,-1,1).$$

From a B site the four vectors have the opposite signs. Two silicon atoms in the same sublattice are at least $a/\sqrt2$ apart, which is farther than the A–B distance

$$d_{\rm SiSi}=\frac{\sqrt3\,a}{4}=0.310\ \text{nm}.$$

The oxygen is at the midpoint, so

$$d_{\rm SiO}=\frac{\sqrt3\,a}{8}=0.155\ \text{nm}.$$

Each silicon has four bridges and each bridge is shared by two silicons. There are $4/2=2$ oxygens per silicon, as $\mathrm{SiO_2}$ requires.

## Part (b): the (100) face

**Question.** Find the smallest surface cell of the (100) face, the number of hydroxyls in it, and the hydroxyl density.

**Model answer.** Consider a layer of A sites at $x=0$. Its points are $(a/2)(0,m,n)$ with $m+n$ even. Every such point can be written as

$$\frac a2(0,m,n)=\frac{m+n}{2}\,\mathbf t_1+\frac{m-n}{2}\,\mathbf t_2,$$

$$\mathbf t_1=\frac a2(0,1,1),\qquad \mathbf t_2=\frac a2(0,1,-1).$$

Both coefficients are integers, so these vectors define the smallest cell, with one silicon per layer. Its area is

$$S_{100}=|\mathbf t_1\times\mathbf t_2|
=\frac{a^2}{4}|(-2,0,0)|=\frac{a^2}{2}=0.2563\ \text{nm}^2.$$

Let the crystal lie below the cut, with outward normal $+x$. Of the four bridges from an A site, those along $(1,1,1)$ and $(1,-1,-1)$ point upward. If the top layer is instead made of B sites, the upward bridges are along $(1,-1,1)$ and $(1,1,-1)$. There are two in either case. Silicon layers are $a/4$ apart, and each bridge joins adjacent layers, so a cut between layers breaks these two bridges per cell and no others.

Each surface silicon therefore carries two hydroxyls, called a geminal pair. The density is

$$\sigma_{100}=\frac{2}{a^2/2}=\frac4{a^2}
=\frac{4}{(0.716\ \text{nm})^2}=7.80\ \text{OH/nm}^2.$$

## Part (c): the (111) face

**Question.** There are two different places to cut between (111) silicon layers. Identify them. For the cut that breaks fewer bridges, find the surface cell and the hydroxyl density.

**Model answer.** The height along $[111]$ is $h=(x+y+z)/\sqrt3$. For A sites, $x+y+z$ is a whole multiple of $a$. For B sites it is a whole multiple of $a$ plus $3a/4$. Going upward from an A layer, the gap to the next B layer is

$$\frac{3a/4}{\sqrt3}=\frac{\sqrt3\,a}{4},$$

and the gap from that B layer to the next A layer is $(a/4)/\sqrt3=a/(4\sqrt3)$. The layers thus form close pairs, or double layers, separated by wider gaps.

From an A site, the $(1,1,1)$ bridge raises $x+y+z$ by $3a/4$ and crosses the wide gap. Each of the other three lowers it by $a/4$ and crosses the narrow gap below. A cut in the wide gap breaks one bridge per surface silicon; a cut in the narrow gap breaks three. We take the wide gap.

The A sites in one layer, measured from one of them, are $(a/2)(l,m,n)$ with $l+m+n=0$. They can be written as

$$\frac a2(l,m,n)=l\,\mathbf u_1+(l+m)\,\mathbf u_2,$$

$$\mathbf u_1=\frac a2(1,-1,0),\qquad \mathbf u_2=\frac a2(0,1,-1).$$

The third coordinate is correct because $-(l+m)=n$. The coefficients are integers, so this is again the smallest cell and holds one silicon per layer. Its area is

$$S_{111}=|\mathbf u_1\times\mathbf u_2|
=\frac{a^2}{4}|(1,1,1)|=\frac{\sqrt3\,a^2}{4}=0.2220\ \text{nm}^2.$$

With one hydroxyl per cell,

$$\sigma_{111}=\frac{1}{\sqrt3\,a^2/4}=\frac{4}{\sqrt3\,a^2}
=4.50\ \text{OH/nm}^2.$$

## Part (d): comparing the faces

**Question.** Find the ratio of the two densities and state whether it depends on $a$. Then find the ratio for the other (111) cut.

**Model answer.** Dividing the results gives

$$\frac{\sigma_{100}}{\sigma_{111}}
=\frac{4/a^2}{4/(\sqrt3\,a^2)}=\sqrt3.$$

The lattice constant cancels, so the ratio is exact for any cubic cell under the stated assumptions. It has two sources: the (100) cell carries twice as many hydroxyls, while its area is larger by a factor $S_{100}/S_{111}=2/\sqrt3$. Hence the density ratio is $2/(2/\sqrt3)=\sqrt3$.

The densities differ by a *factor* of $\sqrt3$. Their subtraction gives $3.30$ OH/nm², a quantity that does depend on $a$.

For the cut through a double layer, the same (111) cell carries three hydroxyls:

$$\sigma_{111}'=\frac{3}{\sqrt3\,a^2/4}=\frac{12}{\sqrt3\,a^2}
=13.5\ \text{OH/nm}^2,$$

$$\frac{\sigma_{100}}{\sigma_{111}'}=\frac{4/a^2}{12/(\sqrt3\,a^2)}=\frac{\sqrt3}{3}=\frac1{\sqrt3}.$$

The order of the two faces is reversed. Naming the plane as (111) is therefore insufficient; the position of the cut must also be given.

The densities can also be estimated without choosing a surface cell, by numerically counting the broken bridges inside a large disc on the cut. Centre the disc midway between the two broken bridges of one silicon for (100), and on a broken bridge for the wide-gap (111) cut. For a radius of $20a$, the counts give $7.81$ and $4.51$ OH/nm², respectively; other centres give slightly different counts. These two counts lie within $0.2\%$ of the cell results; for some other centres the deviation is slightly larger than that. A finite disc need not contain a whole number of cells, so exact agreement is not expected.

## Part (e): building the slabs

**Question.** Derive the oxygen count of a slab with $N_{\rm Si}$ silicons and $N_{\rm OH}$ hydroxyls in total on its two faces. Apply it to $2\times2$ surface cells containing four (100) layers or four (111) double layers.

**Model answer.** Let $N_{\rm b}$ be the number of intact bridges. Each silicon has four oxygen neighbours. Counting Si–O bonds from the silicon side gives $4N_{\rm Si}$. Counting from the oxygen side gives two for each bridge and one for each hydroxyl:

$$4N_{\rm Si}=2N_{\rm b}+N_{\rm OH}
\quad\Rightarrow\quad
N_{\rm b}=2N_{\rm Si}-\tfrac12N_{\rm OH}.$$

The total number of oxygens is

$$N_{\rm O}=N_{\rm b}+N_{\rm OH}=2N_{\rm Si}+\tfrac12N_{\rm OH}.$$

The slab has the composition of $N_{\rm Si}$ units of $\mathrm{SiO_2}$ plus $N_{\rm OH}/2$ water molecules.

- **(100):** four cells and four layers give $N_{\rm Si}=16$. Each face has $4\times2=8$ hydroxyls, so $N_{\rm OH}=16$ and $N_{\rm O}=32+8=40$. The slab is $\mathrm{Si_{16}O_{40}H_{16}}$.
- **(111):** four cells and four double layers give $N_{\rm Si}=4\times2\times4=32$. Each face has four hydroxyls, so $N_{\rm OH}=8$ and $N_{\rm O}=64+4=68$. The slab is $\mathrm{Si_{32}O_{68}H_8}$.

Extra layers add internal bridges without adding surface hydroxyls. A wider cell multiplies the hydroxyl count and the area by the same number. The densities are therefore already converged in both thickness and cell size. Computed energies would need their own convergence study.

## Part (f): placing the hydrogens

**Question.** Take an O–H length $\ell=0.096$ nm. Show why hydrogens on (100) should not point along the broken bridges, and find a common O–H direction that works on both upper faces.

**Model answer.** Put a surface A silicon of the (100) face at the origin. Its two hydroxyl oxygens are at $(a/8)(1,1,1)$ and $(a/8)(1,-1,-1)$, separated by

$$\frac a8|(0,2,2)|=\frac{\sqrt2\,a}{4}=0.253\ \text{nm}.$$

The next silicon along $\mathbf t_1$ has a hydroxyl oxygen at $(a/8)(1,3,3)$. It is also $0.253$ nm from the oxygen at $(a/8)(1,1,1)$. The oxygens form evenly spaced chains, in which each has one neighbour on the same silicon and one on the next silicon.

The oxygens at $(a/8)(1,1,1)$ and $(a/8)(1,3,3)$ were both bonded to the removed silicon at $(a/8)(2,2,2)$. Hydrogens placed along these old bridges converge. Their positions are

$$\frac a8(1,1,1)+\frac{\ell}{\sqrt3}(1,1,1),\qquad
\frac a8(1,3,3)+\frac{\ell}{\sqrt3}(1,-1,-1).$$

The $x$ coordinates agree, while the $y$ and $z$ coordinates each differ by $a/4-2\ell/\sqrt3$. The separation is

$$\sqrt2\left(\frac a4-\frac{2\ell}{\sqrt3}\right)=0.096\ \text{nm}.$$

Two hydrogens on different hydroxyls would be about one O–H bond length apart, which is an unreasonable starting structure.

Instead, point every O–H bond along $[100]$. The bonds are then parallel, and the H–H spacing on (100) equals the O–O spacing, $0.253$ nm. The direction also points outward on (111), because its scalar product with $(1,1,1)$ is positive. There the hydroxyl oxygens, and hence the hydrogens, are $a/\sqrt2=0.506$ nm apart.

For an oxygen on a $(1,1,1)$ bridge, the unit vector back to silicon is $-(1,1,1)/\sqrt3$. The Si–O–H angle $\theta$ obeys

$$\cos\theta=-\frac{(1,1,1)}{\sqrt3}\cdot(1,0,0)=-\frac1{\sqrt3},
\qquad \theta=125.3^\circ.$$

The other upward bridges on (100) also have $x$ component $+1/\sqrt3$, so they give the same angle. On the lower faces the O–H bonds point along $-[100]$. These positions avoid close contacts and can start a relaxation, but they are not predicted equilibrium positions. Shift the hydrogens slightly at random first: from exactly symmetric positions, a relaxation can keep the symmetry and miss tilted, hydrogen-bonded arrangements of lower energy.

## Part (g): limits of the ideal faces

**Question.** First let the cell edges become $a_x,a_y,a_z$, with all bonds still connecting the same atoms, and find the new density ratio. Then assess bent bridges and heating, using an assumed length of $0.161$ nm for a more realistic Si–O bond and a rough density of $3.5$ OH/nm² for amorphous silica near 573 K.

**Model answer.** Scaling the coordinates of the surface vectors gives

$$S_{100}=\frac{a_ya_z}{2},\qquad
S_{111}=\frac14\sqrt{a_y^2a_z^2+a_x^2a_z^2+a_x^2a_y^2}.$$

The cells still carry two and one hydroxyls, so

$$\frac{\sigma_{100}}{\sigma_{111}}
=\frac{2S_{111}}{S_{100}}
=\sqrt{1+\left(\frac{a_x}{a_y}\right)^2+\left(\frac{a_x}{a_z}\right)^2}.$$

Equal edges recover $\sqrt3$. If $a_x$ alone is shortened by 1%, the ratio becomes $\sqrt{1+2(0.99)^2}=1.721$, which is $0.67\%$ below $\sqrt3$. If all edges instead lengthen by 1%, both densities fall by $1.97\%$ and the ratio is unchanged.

The ideal Si–O length of $0.155$ nm is shorter than the assumed realistic value. Keeping the silicons fixed, a $0.161$ nm bond requires the oxygen to leave the Si–Si line by

$$\sqrt{0.161^2-0.155^2}\ \text{nm}\approx0.0435\ \text{nm}.$$

The bridge angle becomes $2\arcsin(0.155/0.161)\approx149^\circ$ instead of $180^\circ$. This matters for energies and vibrations, but the hydroxyl count is unchanged because no bridge has been made or broken.

Heating can change the count itself. Two hydroxyls may condense into a bridge and release water, reversing the reaction used to build the face. If each face were brought to the rough amorphous-silica density, the fractions of hydroxyls lost would be

$$1-\frac{3.5}{7.80}=55\%\quad\text{for (100)},\qquad
1-\frac{3.5}{4.50}=22\%\quad\text{for (111)}.$$

Both faces would then have the same density, and the factor $\sqrt3$ would be gone. This comparison sets a scale; it does not predict how either crystal face dehydrates. On both faces the nearest surface silicons are $a/\sqrt2=0.506$ nm apart, while a bridge of two $0.161$ nm bonds spans at most $0.322$ nm, so condensation requires the silicons to move. If each (100) silicon formed at most one new bridge, no more than 50% of the hydroxyls could be lost, short of the 55% above.

An amorphous silica surface has a mixture of local sites, whereas each ideal face has one kind of hydroxylated silicon. If the faces did dehydrate to the assumed amorphous density, that loss would move the densities far more than the 1% strains considered above. For comparison with chemical uptake data, dividing by Avogadro's constant converts the ideal densities to $13.0$ µmol/m² for (100) and $7.48$ µmol/m² for (111). These are amounts of available hydroxyl, not of deposited material: one precursor molecule may react with several hydroxyls or block its neighbours.
